# Comment: Does Baliga's Limit Bound Every Unipolar Device of a Material?: test program

```python
"""
Result under test: a drift region whose net doping varies only along the current,
whose carriers come from that doping and whose off-state field also points along
the current obeys R >= 3 V^2/(mu eps Ec^3). Balanced n/p columns of width d between flat
contacts reach R = (32 G/pi^2) V d/(mu eps Ec^2), which is lower for narrow d.
R: resistance times area; V: blocking voltage; Ec: largest allowed field;
mu: mobility; eps: permittivity; G: Catalan's constant; L: column length;
Ex: lateral field at the column junction; N: doping of either column.
Field maps use lengths in um and fields in MV/cm (1 MV/cm * 1 um = 100 V).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import splu

CATALAN = float(np.sum((-1.0) ** np.arange(200000)
                       / (2 * np.arange(200000) + 1.0) ** 2))
KAPPA = 8 * CATALAN / np.pi**2
COLUMN_COEFF = 4 * KAPPA

# ---------- one-dimensional doping: units Ec = 1, thickness = 1, mu*eps = 1


def layered_coefficient(doses):
    """R/V^2 for equal layers with given donor doses (sum at most 1)."""
    h = 1.0 / len(doses)
    edges = 1.0 - np.concatenate(([0.0], np.cumsum(doses)))
    voltage = h * np.sum((edges[1:] + edges[:-1]) / 2)
    return np.sum(h**2 / doses) / voltage**2


uniform_coeff = layered_coefficient(np.full(40, 1 / 40))
punch = minimize_scalar(lambda s: layered_coefficient(np.full(40, s / 40)),
                        bounds=(0.1, 1.0), method="bounded")
assert abs(uniform_coeff - 4) < 1e-9
assert abs(punch.fun - 27 / 8) < 1e-6


def free_profile(u):
    weights = np.exp(u - np.max(u))
    weights /= weights.sum()
    return np.log(layered_coefficient(weights[:-1]))  # last share: end field


start = np.zeros(41)
start[-1] = -2.0
profile_opt = minimize(free_profile, start, method="BFGS",
                       options={"maxiter": 400})
best_1d = float(np.exp(profile_opt.fun))
assert 3.0 <= best_1d < 3.02  # layers can only approach the bound from above
rng = np.random.default_rng(4)
random_min = min(layered_coefficient(rng.dirichlet(np.full(13, 3.0))[:-1])
                 for _ in range(2000))
assert random_min > 3.0

# ---------- balanced columns: optimum length found numerically, Ec = 1
odd = 2 * np.arange(4000) + 1.0
alternating = (-1.0) ** np.arange(4000)


def finite_kappa(aspect):
    return 8 / np.pi**2 * np.sum(alternating * np.tanh(odd * np.pi * aspect / 2)
                                 / odd**2)


def best_column_resistance(voltage, width):
    def resistance(length):
        lateral = (1 - voltage / length) / finite_kappa(length / width)
        return length * width / lateral
    return minimize_scalar(resistance, bounds=(1.05 * voltage, 6 * voltage),
                           method="bounded").fun


numeric_coeff = best_column_resistance(1.0, 0.1) / 0.1
assert abs(numeric_coeff / COLUMN_COEFF - 1) < 1e-5
doubling = best_column_resistance(2.0, 0.1) / best_column_resistance(1.0, 0.1)
assert abs(doubling - 2) < 1e-4
crossover = brentq(lambda w: best_column_resistance(1.0, w) - 3.0, 0.3, 2.0)
assert abs(crossover / (3 / COLUMN_COEFF) - 1) < 0.01  # finite-length effect

# ---------- example: rough typical values for 4H-SiC
q = const.e
eps = 9.7 * const.epsilon_0 / 100  # F/cm
V, Ec, mu, d = 3300.0, 2.5, 900.0, 2.0  # V, MV/cm, cm2/Vs, um
Ec_cm = Ec * 1e6
unit_1d = V**2 / (mu * eps * Ec_cm**3)
R_uniform, R_bound = 4 * unit_1d, 3 * unit_1d
L_uniform = 2 * V / Ec_cm * 1e4
L_graded = 1.5 * V / Ec_cm * 1e4
N_uniform = eps * Ec_cm / (q * L_uniform * 1e-4)
L = 2 * V / Ec_cm * 1e4
E0 = V / 100 / L
Ex = Ec / (2 * KAPPA)
N = 2 * eps * Ex * 1e6 / (q * d * 1e-4)
R_column = 2 * L * 1e-4 / (q * mu * N)
R_formula = COLUMN_COEFF * V * d * 1e-4 / (mu * eps * Ec_cm**2)
assert abs(R_column / R_formula - 1) < 1e-10
dose_limit = eps * Ec_cm / q
dose_column = N * L * 1e-4 / 2

# ---------- two-dimensional Poisson equation, n centre to p centre
nx, hy = 40, 0.05
hx = d / nx
ny = int(round(L / hy)) - 1
hy = L / (ny + 1)
main_x = np.full(nx, 2.0)
main_x[[0, -1]] = 1.0
Tx = diags([-np.ones(nx - 1), main_x, -np.ones(nx - 1)], [-1, 0, 1]) / hx**2
Ty = diags([-np.ones(ny - 1), np.full(ny, 2.0), -np.ones(ny - 1)],
           [-1, 0, 1]) / hy**2
poisson = splu((kron(Tx, identity(ny)) + kron(identity(nx), Ty)).tocsc())
charge = 2 * Ex / d  # q N / eps in MV/cm per um


def solve_potential(excess):
    rhs = np.full((nx, ny), -charge)
    rhs[: nx // 2] = charge * (1 + excess)
    rhs[:, -1] += V / 100 / hy**2
    phi = np.zeros((nx, ny + 2))
    phi[:, 1:-1] = poisson.solve(rhs.ravel()).reshape(nx, ny)
    phi[:, -1] = V / 100
    return phi


phi = solve_potential(0.0)
grad_x, grad_y = np.gradient(phi, hx, hy, edge_order=2)
field = np.hypot(grad_x, grad_y)
peak = float(field.max())
ix, iy = np.unravel_index(np.argmax(field), field.shape)
assert abs(peak / Ec - 1) < 0.003  # grid error of the surface slope
assert (iy == 0 and ix < 3) or (iy == ny + 1 and ix >= nx - 3)
assert phi.max() <= V / 100 + 5e-4 and phi.min() >= -5e-4  # full depletion
junction_fd = (phi[nx // 2 - 1, ny // 2] - phi[nx // 2, ny // 2]) / hx
assert abs(junction_fd / Ex - 1) < 0.03  # difference spans the field cusp
field_exit = float(grad_y[0, -1])
assert abs(field_exit) < 0.01 * Ec
junction_total = np.hypot(E0, Ex)
excess = 0.01
phi_bad = solve_potential(excess)
peak_rise = float(np.gradient(phi_bad, hy, axis=1, edge_order=2)[0, 0]
                  - grad_y[0, 0])
rise_formula = excess * (charge * L / 4 + KAPPA * Ex / 2)
assert abs(peak_rise / rise_formula - 1) < 0.01

# ---------- avalanche: effective coefficient a exp(-b/E), rough values
a_ion, b_ion = 1e3, 20.0  # 1/um, MV/cm


def alpha(e_field):
    return a_ion * np.exp(-b_ion / max(e_field, 1e-2))


ion_uniform = quad(lambda s: L_uniform * alpha(Ec * (1 - s)), 0, 1)[0]
ion_graded = quad(lambda s: L_graded * alpha(Ec * np.sqrt(1 - s)), 0, 1)[0]
n_odd = odd[:200]
k = n_odd * np.pi / d
amplitude = alternating[:200] * 4 * charge / (np.pi * n_odd * k)


def potential_gradient(x, y):
    near, far = np.exp(-k * y), np.exp(-k * (L - y))
    norm = 1 + np.exp(-k * L)
    gx = -np.sum(amplitude * np.sin(k * x) * (1 - (near + far) / norm))
    gy = E0 + np.sum(amplitude * np.cos(k * x) * (near - far) / norm)
    return gx, gy


for i, j in ((5, 20), (15, 200), (30, 10)):
    gx, gy = potential_gradient((i + 0.5) * hx, j * hy)
    assert np.hypot(gx - grad_x[i, j], gy - grad_y[i, j]) < 0.01 * Ec


def path_ionization(x0, y0, sign):
    margin = 0.01 * d

    def rhs(s, state):
        gx, gy = potential_gradient(state[0], state[1])
        size = np.hypot(gx, gy) + 1e-9
        return [sign * gx / size, sign * gy / size, alpha(size)]

    def end(s, state):
        return state[1] - (L - margin if sign > 0 else margin)
    end.terminal = True
    path = solve_ivp(rhs, (0, 3 * L), [x0, y0, 0.0], events=end,
                     max_step=0.1, rtol=1e-5, atol=1e-7)
    assert path.status == 1
    return path.y[2, -1]


contact_paths = [path_ionization(x0, 0.0, 1) for x0 in (0.0, 0.3, 0.6, 0.9)]
crossing_paths = [path_ionization(d / 2, y0, 1) + path_ionization(d / 2, y0, -1)
                  for y0 in (0.1, 0.5, 1.0, 3.0, L / 2)]
ion_column = max(contact_paths + crossing_paths)
assert ion_column < 1 and ion_column < ion_uniform

# ---------- built-in depletion of the conducting column at zero bias
Vbi, T = 3.0, 300.0
Vt = const.k * T / q
x_dep = np.sqrt(Vbi * d / (2 * Ex * 100))
points = 1000
h = d / 2 / points
curvature = charge * 100  # V/um^2
u = np.full(points, Vbi / 2)
for _ in range(150):
    density = np.exp((u - Vbi / 2) / Vt)
    left = np.concatenate(([0.0], u[:-1]))
    right = np.concatenate((u[1:], [u[-2]]))
    residual = (2 * u - left - right) / h**2 - curvature * (1 - density)
    bands = np.zeros((3, points))
    bands[0, 1:] = -1 / h**2
    bands[1] = 2 / h**2 + curvature * density / Vt
    bands[2, :-1] = -1 / h**2
    bands[2, -2] = -2 / h**2
    step = solve_banded((1, 1), bands, -residual)
    u = u + step
    if np.max(np.abs(step)) < 1e-8:
        break
assert np.max(np.abs(step)) < 1e-7
missing = np.concatenate(([1.0], 1 - np.exp((u - Vbi / 2) / Vt)))
x_numeric = h * (missing.sum() - (missing[0] + missing[-1]) / 2)
assert abs(x_numeric / x_dep - 1) < 0.02  # thermal tail of the carriers


def open_fraction(width):
    return 1 - np.sqrt(2 * Vbi / (Ex * 100 * width))


assert abs(open_fraction(d) - (1 - 2 * x_dep / d)) < 1e-12
a_min = 2 * Vbi / (Ex * 100)
narrow = minimize_scalar(lambda w: w / open_fraction(w),
                         bounds=(1.1 * a_min, 20 * a_min), method="bounded",
                         options={"xatol": 1e-8})
d_builtin = 4.5 * Vbi / (Ex * 100)
assert abs(narrow.x / d_builtin - 1) < 1e-3

# ---------- rough doping dependence of mobility and donor ionization
Nc, donor_depth, N_ref, mu_power = 1.7e19, 0.08, 2e17, 0.76


def mobility_factor(doping):
    return 1 / (1 + (doping / N_ref) ** mu_power)


def ionized_fraction(doping):
    r = Nc / 2 * np.exp(-donor_depth / Vt) / doping
    return 2 / (1 + np.sqrt(1 + 4 / r))


def corrected_resistance(width):
    doping = N * d / width
    factor = (open_fraction(width) * mobility_factor(doping)
              * ionized_fraction(doping))
    return R_column * width / d / factor


R_corrected = corrected_resistance(d)
assert R_corrected < R_bound
widths = np.geomspace(1.1 * a_min, 10, 3000)
R_scan = np.array([corrected_resistance(w) for w in widths])
d_best, R_best = widths[np.argmin(R_scan)], R_scan.min()
assert d_best > d_builtin
T_hot, T_power = 425.0, 2.4
hot_factor = (T_hot / T) ** T_power
gap, tunnel_mass = 3.26, 0.3
wkb = (4 * np.sqrt(2 * tunnel_mass * const.m_e) * (gap * q) ** 1.5
       / (3 * const.hbar * q * Ec * 1e8))
assert wkb > 40

print(f"1D coefficients: uniform {uniform_coeff:.4f}, punch-through {punch.fun:.4f}")
print(f"1D coefficient, numerically optimized 40 layers: {best_1d:.4f}")
print(f"smallest coefficient of 2000 random profiles: {random_min:.3f}")
print(f"Catalan constant {CATALAN:.5f}, kappa {KAPPA:.4f}")
print(f"column coefficient: formula {COLUMN_COEFF:.4f}, numerical {numeric_coeff:.4f}")
print(f"column R ratio when V doubles at fixed d: {doubling:.4f}")
print(f"crossover d*Ec/V: formula {3/COLUMN_COEFF:.4f}, numerical {crossover:.4f}")
print(f"inputs: V {V:.0f} V, Ec {Ec:.2f} MV/cm, mobility {mu:.0f} cm2/Vs")
print(f"inputs: relative permittivity {eps*100/const.epsilon_0:.1f}, d {d:.1f} um")
print(f"uniform 1D: length {L_uniform:.1f} um, doping {N_uniform:.2e} cm^-3")
print(f"uniform 1D resistance: {R_uniform*1e3:.3f} mOhm cm2")
print(f"graded 1D optimum length: {L_graded:.1f} um")
print(f"strict 1D bound: {R_bound*1e3:.3f} mOhm cm2")
print(f"columns: length {L:.1f} um, length/width {L/d:.1f}")
print(f"columns: doping {N:.2e} cm^-3")
print(f"columns: mean vertical field {E0:.3f} MV/cm, lateral Ex {Ex:.3f} MV/cm")
print(f"columns: total junction field {junction_total:.3f} MV/cm")
print(f"columns: ideal resistance {R_column*1e3:.3f} mOhm cm2")
print(f"ideal columns / strict 1D bound: {R_column/R_bound:.3f}")
print(f"crossover width for example: {3/COLUMN_COEFF*V/Ec_cm*1e4:.2f} um")
print(f"1D donor dose ceiling: {dose_limit:.2e} cm^-2")
print(f"column donor dose per chip area: {dose_column:.2e} cm^-2")
print(f"column dose / 1D ceiling: {dose_column/dose_limit:.2f}")
print(f"2D Poisson peak field: {peak:.4f} MV/cm")
print(f"2D Poisson field at n-column exit: {field_exit:.4f} MV/cm")
print(f"donor excess {100*excess:.0f} %: peak field rise {peak_rise:.3f} MV/cm")
print(f"ionization model: a {a_ion*1e4:.1e} cm^-1, b {b_ion:.0f} MV/cm")
print(f"ionization integral, uniform 1D: {ion_uniform:.3f}")
print(f"ionization integral, graded 1D: {ion_graded:.3f}")
print(f"ionization integral, columns, largest traced: {ion_column:.3f}")
print(f"tunnelling inputs: gap {gap:.2f} eV, mass {tunnel_mass:.1f} m_e")
print(f"tunnelling WKB exponent at Ec, triangular barrier: {wkb:.1f}")
print(f"built-in voltage {Vbi:.1f} V, depletion per side {x_dep*1e3:.0f} nm")
print(f"depletion per side from nonlinear Poisson: {x_numeric*1e3:.0f} nm")
print(f"open channel fraction: {open_fraction(d):.3f}")
print(f"mobility model: N_ref {N_ref:.1e} cm^-3, power {mu_power:.2f}")
print(f"mobility factor at column doping: {mobility_factor(N):.3f}")
print(f"donor model: depth {donor_depth:.2f} eV, Nc {Nc:.1e} cm^-3, T {T:.0f} K")
print(f"ionized donor fraction in column: {ionized_fraction(N):.3f}")
print(f"corrected column resistance: {R_corrected*1e3:.3f} mOhm cm2")
print(f"corrected columns / uncorrected 1D bound: {R_corrected/R_bound:.3f}")
print(f"best width with built-in depletion only: {d_builtin*1e3:.0f} nm")
print(f"best width with all three corrections: {d_best*1e3:.0f} nm")
print(f"resistance at that width: {R_best*1e3:.3f} mOhm cm2")
print(f"mobility loss factor at {T_hot:.0f} K (power {T_power:.1f}): {hot_factor:.2f}")
print("no test failed")
```

It prints:

```
1D coefficients: uniform 4.0000, punch-through 3.3750
1D coefficient, numerically optimized 40 layers: 3.0020
smallest coefficient of 2000 random profiles: 3.387
Catalan constant 0.91597, kappa 0.7425
column coefficient: formula 2.9698, numerical 2.9698
column R ratio when V doubles at fixed d: 2.0000
crossover d*Ec/V: formula 1.0102, numerical 1.0149
inputs: V 3300 V, Ec 2.50 MV/cm, mobility 900 cm2/Vs
inputs: relative permittivity 9.7, d 2.0 um
uniform 1D: length 26.4 um, doping 5.08e+15 cm^-3
uniform 1D resistance: 3.607 mOhm cm2
graded 1D optimum length: 19.8 um
strict 1D bound: 2.705 mOhm cm2
columns: length 26.4 um, length/width 13.2
columns: doping 9.03e+16 cm^-3
columns: mean vertical field 1.250 MV/cm, lateral Ex 1.684 MV/cm
columns: total junction field 2.097 MV/cm
columns: ideal resistance 0.406 mOhm cm2
ideal columns / strict 1D bound: 0.150
crossover width for example: 13.33 um
1D donor dose ceiling: 1.34e+13 cm^-2
column donor dose per chip area: 1.19e+14 cm^-2
column dose / 1D ceiling: 8.89
2D Poisson peak field: 2.4982 MV/cm
2D Poisson field at n-column exit: 0.0018 MV/cm
donor excess 1 %: peak field rise 0.117 MV/cm
ionization model: a 1.0e+07 cm^-1, b 20 MV/cm
ionization integral, uniform 1D: 0.901
ionization integral, graded 1D: 1.235
ionization integral, columns, largest traced: 0.064
tunnelling inputs: gap 3.26 eV, mass 0.3 m_e
tunnelling WKB exponent at Ec, triangular barrier: 88.1
built-in voltage 3.0 V, depletion per side 133 nm
depletion per side from nonlinear Poisson: 132 nm
open channel fraction: 0.867
mobility model: N_ref 2.0e+17 cm^-3, power 0.76
mobility factor at column doping: 0.647
donor model: depth 0.08 eV, Nc 1.7e+19 cm^-3, T 300 K
ionized donor fraction in column: 0.836
corrected column resistance: 0.866 mOhm cm2
corrected columns / uncorrected 1D bound: 0.320
best width with built-in depletion only: 80 nm
best width with all three corrections: 397 nm
resistance at that width: 0.559 mOhm cm2
mobility loss factor at 425 K (power 2.4): 2.31
no test failed
```
